# The k-spacing that resolves thermal transport weights at 300 K: a program that tests the result

```python
"""
Result under test: a uniform k mesh with spacing dk samples the thermal
window w(x) = -df/dx, x = (E-mu)/kT, in steps h = hbar*v*dk/kT.
For a flat Fermi sheet normal to a mesh axis the worst errors of the
moments of w (orders 0, 1, 2) are 2|F|, 2|F'|, 2|F''| at q = 2 pi/h,
where F(t) = pi t/sinh(pi t). Given a tolerance this fixes dk.
s = kT dln(sigma)/dE is the slope that produces the thermopower.
The flat-sheet estimate uses the free-electron sphere's s = 3kT/(2 mu).
A free-electron flat sheet with constant relaxation time has only
s = kT/(2 mu) and needs a finer mesh for the thermopower.
A free-electron sphere summed on a 3D mesh tests the effect of curvature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def window(x):
    return 0.25 / np.cosh(np.clip(x, -600, 600) / 2) ** 2


def transform_derivatives(t):
    y = np.pi * t
    sh, ch = np.sinh(y), np.cosh(y)
    first = np.pi * (1 / sh - y * ch / sh**2)
    second = np.pi**2 * (-2*ch/sh**2 - y/sh + 2*y*ch**2/sh**3)
    return y / sh, first, second


def predicted_errors(h, slope):
    """Relative errors of conductivity, thermopower, heat integral."""
    f0, f1, f2 = transform_derivatives(2 * np.pi / h)
    third = np.pi**2 / 3
    return np.array([2*abs(f0), 2*abs(f1)/(third*slope), 2*abs(f2)/third])


def flat_sheet_errors(h, slope):
    """Largest relative errors by direct sums at 200 mesh offsets."""
    j = np.arange(-int(60 / h) - 2, int(60 / h) + 3)
    worst = np.zeros(3)
    for u in np.linspace(0, h, 200, endpoint=False):
        x = u + h * j
        w = window(x)
        m0, m2 = h * w.sum(), h * (x**2 * w).sum()
        ws = w * (1 + slope * x)
        seebeck = (x * ws).sum() / ws.sum()
        err = [m0 - 1, seebeck / (slope*np.pi**2/3) - 1,
               m2 / (np.pi**2/3) - 1]
        worst = np.maximum(worst, np.abs(err))
    return worst


def lattice_counts(size):
    """Number of integer triples with each value of i^2+j^2+k^2."""
    counts = np.zeros(size)
    counts[0] = 1
    top = int(np.sqrt(size - 1))
    for _ in range(3):
        new = counts.copy()
        for i in range(1, top + 1):
            new[i*i:] += 2 * counts[:size - i*i]
        counts = new
    return counts


def sphere_continuum(mu_kt):
    """Continuum moments for free electrons, energy in kT."""
    x = np.linspace(-45, 45, 9001)
    weight = 2 * np.pi * (mu_kt + x)**1.5 * window(x)
    return np.array([(weight * x**n).sum() * (x[1]-x[0])
                     for n in range(3)])


def sphere_errors(h, mu_kt):
    """Largest relative errors of 3D mesh sums at 24 mu in one period.

    A finer scan of mu can give somewhat larger errors at coarse steps.
    """
    step = h / (2 * np.sqrt(mu_kt))      # k in units with E/kT = k^2
    size = int((mu_kt + h + 45) / step**2) + 1
    counts = lattice_counts(size)
    energy = step**2 * np.arange(size)
    worst = np.zeros(3)
    for u in np.linspace(0, h, 24, endpoint=False):
        x = energy - (mu_kt + u)
        weight = counts * energy * window(x) * step**3
        k = np.array([(weight * x**n).sum() for n in range(3)])
        ref = sphere_continuum(mu_kt + u)
        err = [k[0]/ref[0] - 1, (k[1]/k[0])/(ref[1]/ref[0]) - 1,
               k[2]/ref[2] - 1]
        worst = np.maximum(worst, np.abs(err))
    return worst


# Shape of the weights: formulas against a differentiated Fermi function
fwhm = 4 * np.log(1 + np.sqrt(2))
peak1 = brentq(lambda x: x*np.tanh(x/2) - 1, 0.5, 4)
peak2 = brentq(lambda x: x*np.tanh(x/2) - 2, 0.5, 5)
grid = np.linspace(-15, 15, 30001)
numeric_w = -np.gradient(1 / (np.exp(grid) + 1), grid)
above = grid[numeric_w >= numeric_w.max() / 2]
assert abs(above[-1] - above[0] - fwhm) < 3e-3
assert abs(grid[np.argmax(grid * numeric_w)] - peak1) < 2e-3
right = grid > 0
assert abs(grid[right][np.argmax((grid**2*numeric_w)[right])]
           - peak2) < 2e-3
inside0 = quad(window, -fwhm/2, fwhm/2)[0]
heat_total = quad(lambda x: x*x*window(x), -50, 50, points=[0])[0]
heat_inside = quad(lambda x: x*x*window(x), -fwhm/2, fwhm/2)[0]
assert abs(inside0 - 1/np.sqrt(2)) < 1e-9
assert abs(heat_total - np.pi**2/3) < 1e-8
assert heat_inside / heat_total < 0.5 * inside0

# Fourier transform and its derivatives against quadrature
t_test = 0.7
ft = [quad(lambda x: window(x)*np.cos(t_test*x), -50, 50, limit=300)[0],
      quad(lambda x: -x*window(x)*np.sin(t_test*x), -50, 50, limit=300)[0],
      quad(lambda x: -x*x*window(x)*np.cos(t_test*x), -50, 50,
           limit=300)[0]]
assert np.allclose(ft, transform_derivatives(t_test), atol=1e-7)

# Free-electron model
temperature, mu, cell = 300.0, 5.0, 4.0        # K, eV, angstrom
kt = const.k * temperature / const.e           # eV
speed = np.sqrt(2 * mu * const.e / const.m_e)  # m/s
hbar_v = const.hbar * speed / const.e * 1e10   # eV angstrom
k_fermi = const.m_e * speed / const.hbar * 1e-10
mu_kt = mu / kt
slope = 1.5 * kt / mu
seebeck = const.k / const.e * np.pi**2 / 3 * slope * 1e6
cont = sphere_continuum(mu_kt)
assert abs(cont[1]/cont[0] / (slope*np.pi**2/3) - 1) < 0.01
correction = cont[1]**2 / (cont[0]*cont[2])
assert abs(correction / (slope**2*np.pi**2/3) - 1) < 0.02

# Mesh steps for one percent, then checked by direct summation
tolerance = 0.01
names = ["conductivity", "thermopower", "heat integral"]
steps = [brentq(lambda h: predicted_errors(h, slope)[i] - tolerance,
                0.8, 5) for i in range(3)]
for i, h in enumerate(steps):
    assert abs(flat_sheet_errors(h, slope)[i] / tolerance - 1) < 0.03
assert steps[1] < steps[2] < steps[0]
flat_two = flat_sheet_errors(2.0, slope)
assert np.allclose(flat_two, predicted_errors(2.0, slope), rtol=0.05)

# Actual energy step at the Fermi surface against hbar*v*dk
dk_s = steps[1] * kt / hbar_v
energy_step = mu * ((1 + dk_s/k_fermi)**2 - 1)
assert abs(energy_step / (steps[1]*kt) - 1) < 0.01

# Curved surface: amplitude of the leading mesh harmonics
sphere_two = sphere_errors(2.0, mu_kt)
phase_length = 2*np.pi * k_fermi * hbar_v / (2.0*kt)
sphere_formula = (6 * transform_derivatives(np.pi)[0] / phase_length)
assert abs(sphere_two[0] / sphere_formula - 1) < 0.10

print(f"window full width at half maximum: {fwhm:.4f} kT")
print(f"thermopower weight peak: {peak1:.4f} kT from mu")
print(f"heat weight peak: {peak2:.4f} kT from mu")
print(f"conduction weight inside full width: {100*inside0:.1f} %")
print(f"heat weight inside full width: {100*heat_inside/heat_total:.1f} %")
print(f"temperature: {temperature:.0f} K; kT: {1000*kt:.2f} meV")
print(f"mu: {mu:.1f} eV; cubic cell edge: {cell:.1f} angstrom")
print(f"Fermi speed: {speed:.4e} m/s; hbar*v: {hbar_v:.3f} eV angstrom")
print(f"Fermi wavevector: {k_fermi:.4f} 1/angstrom")
print(f"slope s: {slope:.5f}; (pi^2/3)s: {slope*np.pi**2/3:.5f}")
print(f"thermopower magnitude, leading order: {seebeck:.3f} microvolt/K")
print(f"zero-current heat correction: {100*correction:.4f} %")
print("flat sheet with the sphere's slope s, spacing for 1 % worst error:")
for name, h in zip(names, steps):
    dk = h * kt / hbar_v
    divisions = int(np.ceil(2*np.pi / (cell*dk)))
    print(f"  {name}: h = {h:.3f}, step {1000*h*kt:.1f} meV,"
          f" dk = {dk:.5f} 1/angstrom, {divisions} divisions per axis")
bohr = const.physical_constants["Bohr radius"][0] * 1e10
print(f"thermopower dk converted: {dk_s*bohr:.5f} 1/bohr")
dk_naive = fwhm * kt / hbar_v
print(f"one point per full width: dk = {dk_naive:.5f} 1/angstrom,"
      f" {int(np.ceil(2*np.pi/(cell*dk_naive)))} divisions per axis")
print("largest sampled errors in %: conductivity, thermopower, heat integral")
for h in [steps[1], 2.0, fwhm]:
    flat = flat_sheet_errors(h, slope)
    sphere = sphere_errors(h, mu_kt)
    assert np.all(sphere < flat)
    print(f"  h = {h:.3f} flat sheet: "
          + ", ".join(f"{100*e:.3g}" for e in flat))
    print(f"  h = {h:.3f} sphere: "
          + ", ".join(f"{100*e:.3g}" for e in sphere))
print(f"sphere conductivity error at h = 2, formula:"
      f" {100*sphere_formula:.3g} %")
print("all good")
```

Printed output:

```
window full width at half maximum: 3.5255 kT
thermopower weight peak: 1.5434 kT from mu
heat weight peak: 2.3994 kT from mu
conduction weight inside full width: 70.7 %
heat weight inside full width: 18.4 %
temperature: 300 K; kT: 25.85 meV
mu: 5.0 eV; cubic cell edge: 4.0 angstrom
Fermi speed: 1.3262e+06 m/s; hbar*v: 8.729 eV angstrom
Fermi wavevector: 1.1456 1/angstrom
slope s: 0.00776; (pi^2/3)s: 0.02551
thermopower magnitude, leading order: 2.199 microvolt/K
zero-current heat correction: 0.0198 %
flat sheet with the sphere's slope s, spacing for 1 % worst error:
  conductivity: h = 2.443, step 63.1 meV, dk = 0.00723 1/angstrom, 218 divisions per axis
  thermopower: h = 1.482, step 38.3 meV, dk = 0.00439 1/angstrom, 358 divisions per axis
  heat integral: h = 2.183, step 56.4 meV, dk = 0.00647 1/angstrom, 243 divisions per axis
thermopower dk converted: 0.00232 1/bohr
one point per full width: dk = 0.01044 1/angstrom, 151 divisions per axis
largest sampled errors in %: conductivity, thermopower, heat integral
  h = 1.482 flat sheet: 0.00878, 1, 0.0224
  h = 1.482 sphere: 1.65e-05, 0.00187, 4.19e-05
  h = 2.000 flat sheet: 0.204, 22.6, 0.489
  h = 2.000 sphere: 0.000511, 0.0571, 0.00122
  h = 3.525 flat sheet: 8.35, 841, 16.1
  h = 3.525 sphere: 0.0352, 4.12, 0.068
sphere conductivity error at h = 2, formula: 0.000504 %
all good
```
